# Longitudinal–transverse optical splitting in PbTe from its Born charge: verification in Python

```python
"""
Result under test, for a cubic crystal with two atoms per primitive cell:
    w_LO^2 - w_TO^2 = Z^2 e^2 / (eps0 * eps_inf * mu * V)
w_LO, w_TO : long-wave longitudinal and transverse optical angular frequencies
Z          : size of the Born charge (units of e)
eps_inf    : electronic relative permittivity
mu, V      : reduced mass of the two atoms, primitive-cell volume
The formula is compared with a microscopic rocksalt lattice of charged,
polarizable points, whose dipole fields are summed by Ewald's method.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import erfc

e, eps0, c_light = const.e, const.epsilon_0, const.c
amu, m_e = const.atomic_mass, const.m_e
TWO_PI = 2 * np.pi
THZ = TWO_PI * 1e12                      # rad/s per THz

# Inputs
born, eps_inf, volume_A3 = 6.0, 33.0, 67.4
mass_pb, mass_te = 207.2, 127.60         # natural atomic weights, u
f_to = 1.0                               # THz, rough room-temperature value
volume = volume_A3 * 1e-30
masses = np.array([mass_pb, mass_te]) * amu
mu = masses.prod() / masses.sum()
lattice_a = (4 * volume) ** (1 / 3)


def splitting_squared(charge, permittivity, cell_volume):
    """Macroscopic formula, in (rad/s)^2."""
    return charge**2 * e**2 / (eps0 * permittivity * mu * cell_volume)


def dipole_coupling(direction, polarization, eta=3.0, q_fraction=1e-4):
    """2x2 matrix t: local field on each site = t @ dipoles / (eps0 V).
    Lengths are in units of the cubic lattice constant."""
    q = TWO_PI * q_fraction * np.array(direction) / np.linalg.norm(direction)
    pol = np.array(polarization) / np.linalg.norm(polarization)
    cell = 0.25
    same = cell / (4 * np.pi) * 4 * eta**3 / (3 * np.sqrt(np.pi))
    other = 0.0
    ints = np.array(list(itertools.product(range(-7, 8), repeat=3)))
    # reciprocal lattice of fcc: indices all even or all odd
    parity = ints % 2
    hkl = ints[(parity[:, 0] == parity[:, 1]) & (parity[:, 1] == parity[:, 2])]
    k = TWO_PI * hkl - q
    k2 = (k**2).sum(axis=1)
    terms = -(k @ pol) ** 2 / k2 * np.exp(-k2 / (4 * eta**2))
    same += terms.sum()
    other += (terms * np.where(hkl[:, 0] % 2 == 0, 1, -1)).sum()
    # real-space sites: even index sum = same species, odd = other species
    sites = ints[np.any(ints != 0, axis=1)]
    x = sites / 2
    r = np.linalg.norm(x, axis=1)
    gauss = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * r) ** 2)
    b = erfc(eta * r) / r**3 + gauss / r**2
    d = 3 * erfc(eta * r) / r**5 + gauss * (2 * eta**2 + 3 / r**2) / r**2
    terms = cell / (4 * np.pi) * (d * (x @ pol) ** 2 - b) * np.cos(x @ q)
    even = sites.sum(axis=1) % 2 == 0
    same += terms[even].sum()
    other += terms[~even].sum()
    return np.array([[same, other], [other, same]])


def microscopic_lattice(eps_aim, born_aim, f_to_aim, direction, transverse):
    """Born charges, eps_inf, squared TO and LO angular frequencies,
    static permittivity, ionic point charge."""
    t_trans = dipole_coupling(direction, transverse)
    t_long = dipole_coupling(direction, direction)
    # site polarizabilities / (eps0 V) and ionic charges aimed at the targets
    alpha = np.diag([0.4, 0.6]) * 3 * (eps_aim - 1) / (eps_aim + 2)
    ion = 3 * born_aim / (eps_aim + 2)
    z = np.diag([ion, -ion])
    one, unit = np.ones(2), np.eye(2)
    coulomb = e**2 / (eps0 * volume)
    spring = mu * (f_to_aim * THZ) ** 2 + coulomb * ion**2 * (eps_aim + 2) / 9
    short = spring * np.array([[1, -1], [-1, 1]])

    def force_constants(t):
        return short - coulomb * z @ np.linalg.solve(unit - t @ alpha, t @ z)

    def top_frequency_squared(t):
        root = np.sqrt(np.outer(masses, masses))
        return np.linalg.eigvalsh(force_constants(t) / root)[-1]

    # a transverse wave has no macroscopic field of its own
    screen = np.linalg.inv(unit - t_trans @ alpha)
    eps_found = 1 + one @ alpha @ screen @ one
    dipoles = one @ (z + alpha @ screen @ t_trans @ z)
    # ions relaxed in a field, centre of mass at rest
    relative = np.array([mu / masses[0], -mu / masses[1]])
    stiffness = relative @ force_constants(t_trans) @ relative
    shift = coulomb * (relative @ z @ screen @ one) / stiffness
    eps_static = eps_found + (dipoles @ relative) * shift
    return (dipoles, eps_found, top_frequency_squared(t_trans),
            top_frequency_squared(t_long), eps_static, ion)


# The lattice sum must not depend on the Ewald splitting parameter
for pol in ((1, 0, 0), (0, 1, 0)):
    assert np.allclose(dipole_coupling((1, 0, 0), pol, eta=2.6),
                       dipole_coupling((1, 0, 0), pol, eta=3.4), atol=1e-8)

# Residual errors are of second order in the small wavevector
worst = 0.0
for eps_aim, born_aim in ((eps_inf, born), (4.0, 1.5)):
    for f_aim in (0.5, 1.0):
        for direction, transverse in (((1, 0, 0), (0, 1, 0)),
                                      ((1, 1, 1), (1, -1, 0))):
            charges, eps_m, to2, lo2, static_m, ion = microscopic_lattice(
                eps_aim, born_aim, f_aim, direction, transverse)
            assert np.allclose(charges, [born_aim, -born_aim], rtol=1e-4)
            assert np.isclose(eps_m, eps_aim, rtol=1e-4)
            predicted = splitting_squared(charges[0], eps_m, volume)
            error = abs((lo2 - to2) / predicted - 1)
            worst = max(worst, error)
            assert error < 1e-4
            assert np.isclose(static_m, eps_m * lo2 / to2, rtol=3e-4)

micro = microscopic_lattice(eps_inf, born, f_to, (1, 0, 0), (0, 1, 0))
micro_root = np.sqrt(micro[3] - micro[2]) / THZ

# Main result
delta2 = splitting_squared(born, eps_inf, volume)
delta = np.sqrt(delta2)
delta_f = delta / THZ
assert abs(delta_f - 3.0) < 0.05
f_lo = np.hypot(f_to, delta_f)
eps_static = eps_inf * (f_lo / f_to) ** 2

print(f"Born charge: {born:.1f} e; electronic permittivity: {eps_inf:.1f}")
print(f"primitive-cell volume: {volume_A3:.1f} A^3")
print(f"cubic lattice constant: {lattice_a*1e10:.3f} A")
print(f"atomic masses Pb, Te: {mass_pb:.1f}, {mass_te:.1f} u")
print(f"reduced mass: {mu/amu:.2f} u = {mu:.4e} kg")
print(f"e^2/(eps0 V): {e**2/(eps0*volume):.2f} N/m")
print(f"added longitudinal stiffness: {mu*delta2:.2f} N/m")
print(f"difference of squared angular frequencies: {delta2:.4e} rad^2/s^2")
print(f"its square root: {delta*1e-12:.2f} rad/ps")
print(f"RESULT sqrt(f_LO^2-f_TO^2): {delta_f:.3f} THz")
print(f"same in wavenumbers: {delta_f*1e12/c_light/100:.1f} cm^-1")
print(f"same root from microscopic lattice: {micro_root:.3f} THz")
print(f"ionic point charge in that lattice: {micro[5]:.3f} e")
print(f"worst relative error of squared splitting: {worst:.1e}")
print(f"rough TO frequency taken: {f_to:.1f} THz")
print(f"LO frequency: {f_lo:.2f} THz; gap LO-TO: {f_lo-f_to:.2f} THz")
print(f"static permittivity: {eps_static:.0f}")


def root_thz(charge, permittivity, cell_volume=volume):
    return np.sqrt(splitting_squared(charge, permittivity, cell_volume)) / THZ


print(f"root with nominal charge 2 e: {root_thz(2, eps_inf):.3f} THz")
for charge in (5.5, 6.5):
    print(f"root with Born charge {charge} e: {root_thz(charge, eps_inf):.3f} THz")
for permittivity in (30, 36):
    value = root_thz(born, permittivity)
    print(f"root with permittivity {permittivity}: {value:.3f} THz")

# Temperature: softer transverse mode, and expansion at fixed Z and eps_inf
soft = 0.5
print(f"LO frequency if TO is {soft} THz: {np.hypot(soft, delta_f):.2f} THz")
expansion, warming = 2e-5, 300.0
expanded = volume * (1 + expansion * warming) ** 3
change = root_thz(born, eps_inf, expanded) / delta_f - 1
print(f"linear expansion {expansion:.0e} /K over {warming:.0f} K")
print(f"change of root by expansion: {100*change:.2f} %")

# Retardation: lower transverse polariton at a small wavevector
w_to, w_lo = f_to * THZ, f_lo * THZ
q_small = 1e-3 * TWO_PI / lattice_a
cq2 = (c_light * q_small) ** 2
b_coef = eps_inf * w_lo**2 + cq2
w2 = 2 * cq2 * w_to**2 / (
    b_coef + np.sqrt(b_coef**2 - 4 * eps_inf * cq2 * w_to**2))
eps_at_mode = eps_inf * (1 + delta2 / (w_to**2 - w2))
assert np.isclose(eps_at_mode * w2, cq2, rtol=1e-6)
print(f"wavevector 0.001*2pi/a: {q_small*1e-9:.5f} nm^-1")
print(f"TO shift by retardation there: {100*(np.sqrt(w2)/w_to-1):.3f} %")

# Free carriers: longitudinal lattice and carrier motion share one field
mass_ratio, mobility = 0.05, 1000.0      # rough; mobility in cm^2/Vs
gamma = e / (mass_ratio * m_e * mobility * 1e-4)


def coupled_modes(density_cm3, damping):
    """Complex frequencies in THz with positive real part, and plasma freq."""
    wp = np.sqrt(density_cm3 * 1e6 * e**2
                 / (eps0 * eps_inf * mass_ratio * m_e)) / THZ
    g = damping / THZ
    motion = np.array([[0, 0, 1, 0], [0, 0, 0, 1],
                       [-f_to**2 - delta_f**2, -delta_f * wp, 0, 0],
                       [-delta_f * wp, -wp**2, 0, -g]])
    modes = 1j * np.linalg.eigvals(motion)
    for w in modes:
        lattice = delta_f**2 / (f_to**2 - w**2)
        carriers = wp**2 / (w * (w + 1j * g))
        scale = 1 + abs(lattice) + abs(carriers)
        assert abs(1 + lattice - carriers) < 1e-7 * scale
    return sorted(modes[modes.real > 1e-6], key=lambda w: w.real), wp


print(f"carrier mass: {mass_ratio} m_e; mobility: {mobility:.0f} cm2/Vs")
print(f"carrier damping rate/(2 pi): {gamma/THZ:.2f} THz")
n_equal = delta2 * eps0 * eps_inf * mass_ratio * m_e / e**2 * 1e-6
assert np.isclose(coupled_modes(n_equal, 0.0)[1], delta_f, rtol=1e-9)
print(f"density where plasma frequency equals root: {n_equal:.2e} cm^-3")
for density in (1e16, 1e17, 1e18):
    free, plasma = coupled_modes(density, 0.0)
    damped, _ = coupled_modes(density, gamma)
    print(f"n={density:.0e} cm^-3: plasma frequency {plasma:.2f} THz")
    print("  undamped modes: " + ", ".join(f"{w.real:.2f}" for w in free) + " THz")
    for w in damped:
        print(f"  damped mode: {w.real:.2f} THz, full width {-2*w.imag:.2f} THz")

print("checks complete")
```

Printed output:

```
Born charge: 6.0 e; electronic permittivity: 33.0
primitive-cell volume: 67.4 A^3
cubic lattice constant: 6.460 A
atomic masses Pb, Te: 207.2, 127.6 u
reduced mass: 78.97 u = 1.3113e-25 kg
e^2/(eps0 V): 43.01 N/m
added longitudinal stiffness: 46.92 N/m
difference of squared angular frequencies: 3.5785e+26 rad^2/s^2
its square root: 18.92 rad/ps
RESULT sqrt(f_LO^2-f_TO^2): 3.011 THz
same in wavenumbers: 100.4 cm^-1
same root from microscopic lattice: 3.011 THz
ionic point charge in that lattice: 0.514 e
worst relative error of squared splitting: 6.7e-09
rough TO frequency taken: 1.0 THz
LO frequency: 3.17 THz; gap LO-TO: 2.17 THz
static permittivity: 332
root with nominal charge 2 e: 1.004 THz
root with Born charge 5.5 e: 2.760 THz
root with Born charge 6.5 e: 3.262 THz
root with permittivity 30: 3.158 THz
root with permittivity 36: 2.883 THz
LO frequency if TO is 0.5 THz: 3.05 THz
linear expansion 2e-05 /K over 300 K
change of root by expansion: -0.89 %
wavevector 0.001*2pi/a: 0.00973 nm^-1
TO shift by retardation there: -0.069 %
carrier mass: 0.05 m_e; mobility: 1000 cm2/Vs
carrier damping rate/(2 pi): 5.60 THz
density where plasma frequency equals root: 1.86e+17 cm^-3
n=1e+16 cm^-3: plasma frequency 0.70 THz
  undamped modes: 0.22, 3.24 THz
  damped mode: 3.19 THz, full width 0.06 THz
n=1e+17 cm^-3: plasma frequency 2.21 THz
  undamped modes: 0.58, 3.82 THz
  damped mode: 3.35 THz, full width 0.65 THz
n=1e+18 cm^-3: plasma frequency 6.99 THz
  undamped modes: 0.92, 7.62 THz
  damped mode: 0.82 THz, full width 0.97 THz
  damped mode: 6.94 THz, full width 4.62 THz
checks complete
```
